# Metal removal by periodic and random stripping of a parabolic oxide

## What dimensions fix

A metal surface in an oxidising slurry grows an oxide film, and passing contacts strip it. Suppose that growth is governed by one constant \(K\), with the dimension length²/time, and that the contacts at a given site are described by one mean frequency \(f\), with the dimension 1/time. The removal rate is a length per time. A product \(K^\alpha f^\beta\) has the dimension length\(^{2\alpha}\) time\(^{-\alpha-\beta}\), so \(2\alpha=1\) and \(\alpha+\beta=1\). Hence \(\alpha=\beta=\tfrac12\), and

\[
R=C\sqrt{Kf}.
\]

The number \(C\) can depend on dimensionless properties: the volume ratio of oxide to metal, and the pattern of the contacts in time. Dimensions cannot supply it. The argument also shows where the square root can fail: any further length or time in the problem, such as a film left behind by the contact, permits a further dependence on \(f\).

## Growth law and conventions

Let \(x\) be the oxide thickness. If growth is limited by transport through the film under a fixed driving difference, the flux is proportional to \(1/x\). The constant \(K\) is defined by

\[
\frac{dx}{dt}=\frac{K}{2x}.
\]

Multiplying by \(2x\) gives \(d(x^2)/dt=K\). With bare metal at \(t=0\),

\[
x(t)=\sqrt{Kt}.
\]

The factor 2 in the growth speed is thus the convention that makes \(x^2=Kt\).

Let \(V\) be the volume of oxide formed per volume of metal consumed. A film of thickness \(x\) then contains metal from a depth \(x/V\). Each contact is taken to be instantaneous and to remove the whole film but no bare metal. Until dissolution is added below, oxide leaves the surface by stripping alone. \(K\) is held fixed when \(f\) or the timing is changed.

## First derivation: count the strips

Let \(T\) be the time between two successive contacts. The second contact removes the metal depth

\[
h(T)=\frac{\sqrt{KT}}{V}.
\]

After \(N\) contacts the mean rate is the total depth divided by the total time:

\[
\frac{\sum_i h(T_i)}{\sum_i T_i}
=\frac{N^{-1}\sum_i h(T_i)}{N^{-1}\sum_i T_i}
\longrightarrow \frac{\langle h\rangle}{\langle T\rangle}=f\langle h\rangle .
\]

The limit follows from the law of large numbers for independent intervals with a common distribution and finite mean \(\langle T\rangle=1/f\).

For equally spaced contacts every interval is \(1/f\), so

\[
R_{\rm per}=f\,\frac{\sqrt{K/f}}{V}=\frac{\sqrt{Kf}}{V}.
\]

Doubling the frequency doubles the number of strips but thins each one by \(\sqrt2\). The rate therefore rises by \(2/\sqrt2=\sqrt2\).

For Poisson contacts, the chance of a contact in a short time \(dt\) is \(f\,dt\), whatever happened before. The probability \(S(T)\) of no contact for a time \(T\) obeys \(dS/dT=-fS\) with \(S(0)=1\), so \(S=e^{-fT}\). The interval density is \(-dS/dT=fe^{-fT}\). With \(u=fT\),

\[
\langle\sqrt T\rangle=\int_0^\infty \sqrt T\,fe^{-fT}dT
=\frac1{\sqrt f}\int_0^\infty u^{1/2}e^{-u}du .
\]

Setting \(u=y^2\) turns the last integral into \(2\int_0^\infty y^2e^{-y^2}dy\). Integration by parts, with \(2ye^{-y^2}=-d(e^{-y^2})/dy\), reduces it to \(\int_0^\infty e^{-y^2}dy=\sqrt\pi/2\). Therefore

\[
R_{\rm Poi}=f\,\frac{\sqrt K}{V}\,\frac{\sqrt\pi}{2\sqrt f}
=\frac{\sqrt\pi}{2}\,\frac{\sqrt{Kf}}{V}.
\]

The factor is 0.886. At the same mean frequency, random timing lowers the removal rate by 11.4% relative to regular timing.

## Second derivation: average the growth speed

Now look at the surface at an arbitrary moment, long after polishing began. Let \(a\) be the age of the film, the time since the last contact. The film is growing at the speed

\[
\left.\frac{dx}{dt}\right|_{a}=\frac{\sqrt K}{2\sqrt a}.
\]

In a steady state the mean film thickness stays constant, so oxide is formed as fast as it is stripped. The removal rate of metal is the mean growth speed divided by \(V\).

For equally spaced contacts, all ages from 0 to \(1/f\) are equally likely, with density \(f\):

\[
R_{\rm per}=\frac fV\int_0^{1/f}\frac{\sqrt K}{2\sqrt a}\,da
=\frac{f\sqrt K}{V}\frac1{\sqrt f}=\frac{\sqrt{Kf}}V .
\]

For Poisson contacts, the age exceeds \(a\) if no contact fell in the preceding time \(a\), which has probability \(e^{-fa}\). The age density is \(fe^{-fa}\). With \(a=y^2/f\), \(da/\sqrt a=2\,dy/\sqrt f\), and

\[
R_{\rm Poi}=\frac1V\int_0^\infty fe^{-fa}\frac{\sqrt K}{2\sqrt a}\,da
=\frac{\sqrt{Kf}}V\int_0^\infty e^{-y^2}dy
=\frac{\sqrt\pi}{2}\frac{\sqrt{Kf}}V .
\]

This road shows why randomness costs removal. Below the age \(1/f\), the Poisson density \(fe^{-fa}\) lies under the regular density \(f\). The missing weight sits at ages above \(1/f\), where the film is thicker and grows more slowly.

## What each derivation assumes

The first derivation needs the thickness reached after an interval and a long-run average over intervals. Independence is sufficient for that average. The second needs a steady distribution of ages and a balance between oxide formed and oxide stripped. It makes no direct use of the amount taken by any one contact.

The two are linked for any growth law \(x(t)\) that starts from bare metal. The density of ages is \(fP(T>a)\), because an interval contributes to age \(a\) if it lasts longer than \(a\), and there are \(f\) intervals per unit time. Hence

\[
f\int_0^\infty P(T>a)\,x'(a)\,da
=f\left\langle\int_0^T x'(a)\,da\right\rangle=f\langle x(T)\rangle .
\]

The left side is the mean growth speed and the right side is the stripping rate.

The first road makes other timings easy to treat. From \((\sqrt T-\sqrt{\langle T\rangle})^2\ge0\) follows

\[
\sqrt T\le\frac{T+\langle T\rangle}{2\sqrt{\langle T\rangle}},
\qquad\text{so}\qquad
\langle\sqrt T\rangle\le\sqrt{\langle T\rangle}.
\]

At fixed \(K\) and \(f\), regular contacts thus give the largest rate within this model. As a graded case, take intervals with the gamma density

\[
p(T)=\frac{(mf)^m}{\Gamma(m)}T^{m-1}e^{-mfT},
\]

whose mean is \(1/f\) and whose variance is \(1/(mf^2)\). Substituting \(u=mfT\) gives

\[
\frac{R}{R_{\rm per}}=\sqrt f\,\langle\sqrt T\rangle
=\frac{\Gamma(m+\frac12)}{\Gamma(m)\sqrt m}.
\]

At \(m=1\) this is \(\sqrt\pi/2\). As \(m\to\infty\) the variance vanishes and the ratio tends to 1. For \(m=4\) it is 0.969. For \(m=\tfrac12\), where short intervals come in bursts separated by long gaps, it is 0.798. The square-root law survives in all these cases, but the factor \(\sqrt\pi/2\) belongs to Poisson timing.

The second road makes the start of polishing easy to treat. With bare metal at time zero, the film at time \(s\) has the age density \(fe^{-fa}\) for \(a<s\), and with probability \(e^{-fs}\) it has age \(s\). Compared with the steady state, the extra oxide formed during the start is

\[
\frac{\sqrt K}{2}\int_0^\infty ds\left[\frac{e^{-fs}}{\sqrt s}
-\int_s^\infty\frac{fe^{-fa}}{\sqrt a}da\right].
\]

The first term integrates to \(\sqrt{\pi/f}\). In the second, exchanging the order of integration gives \(f\int_0^\infty\sqrt a\,e^{-fa}da=\tfrac12\sqrt{\pi/f}\). The excess is \(\tfrac14\sqrt{\pi K/f}\), half the mean stripped film \(\bar x=\tfrac12\sqrt{\pi K/f}\). The film still standing has mean thickness \(\bar x\), since its age has the same density as an interval. At long times the mean metal removed is therefore \(R_{\rm Poi}t-\bar x/(2V)\), half a mean strip behind the steady rate.

## Random contacts and planarity

Random timing also makes equal sites lose unequal depths. Write \(c=\sqrt K/V\) and \(R=R_{\rm Poi}=\tfrac12c\sqrt{\pi f}\). Each interval adds \(D=c\sqrt T-RT\) to the departure from steady removal, and \(\langle D\rangle=0\). Its variance is

\[
\langle D^2\rangle=c^2\langle T\rangle-2cR\langle T^{3/2}\rangle+R^2\langle T^2\rangle .
\]

For Poisson contacts \(\langle T\rangle=1/f\), \(\langle T^{3/2}\rangle=\Gamma(\tfrac52)f^{-3/2}=\tfrac34\sqrt\pi f^{-3/2}\) and \(\langle T^2\rangle=2/f^2\). Thus

\[
\langle D^2\rangle=\frac{c^2}{f}\left(1-\frac{3\pi}{4}+\frac{\pi}{2}\right)
=\frac{c^2}{f}\left(1-\frac\pi4\right).
\]

In a long time \(t\) there are about \(ft\) independent intervals, and the unfinished one adds a term that does not grow with \(t\). The standard deviation of removed depth is then

\[
\sigma(t)\simeq\frac1V\sqrt{\left(1-\frac\pi4\right)Kt}.
\]

The frequency cancels: more contacts mean more random terms, each smaller. The spread relative to the mean removal falls as \(1/\sqrt{ft}\). This holds for sites that are struck independently and whose height does not influence \(f\). A pad that presses harder on high sites would violate the second condition.

## Copper with a Cu₂O film

The cubic cells of fcc copper and Cu₂O each hold four copper atoms. The cell edges are roughly 0.36 and 0.43 nm. With 0.361 and 0.427 nm taken as model inputs,

\[
V=\left(\frac{0.427}{0.361}\right)^3=1.655 .
\]

Take the round model values \(K=40\ \mathrm{nm^2/s}\) and \(f=1\ \mathrm{s^{-1}}\). Regular contacts strip \(\sqrt{40}=6.32\) nm of oxide, which holds \(6.32/1.655=3.82\) nm of metal. The rate is 3.82 nm/s, or 229 nm/min. Poisson contacts strip a mean film of \(0.886\times6.32=5.60\) nm and remove 203 nm/min.

Integrating the growth equation numerically between regular contacts gives 114.7, 229.3, 458.6 and 917.2 nm/min at \(f=0.25\), 1, 4 and 16 s⁻¹. Each fourfold rise in frequency doubles the rate.

For one minute of Poisson contacts, the spread formula gives 13.7 nm. A simulation of 20,000 independent sites gives 13.9 nm, and a mean removal of 201.6 nm. The steady rate would give 203.2 nm, and the start-up lag of half a strip, 1.7 nm, accounts for the difference to within rounding and sampling error. The excess in the spread comes from the term that does not grow with \(t\): it adds about \(0.37K/(fV^2)\) to the variance and raises the expected spread at 60 s from 13.7 to 13.9 nm.

## When the film becomes thin

At high frequency the film is stripped young, and \(K/(2x)\) demands a growth speed without limit. A finite reaction speed at the interface can be included through

\[
\frac{dx}{dt}=\frac{K}{2x+A},\qquad x^2+Ax=Kt .
\]

The initial speed is \(K/A\). For regular contacts the positive root is

\[
x_{\rm per}=-\frac A2+\sqrt{\frac{A^2}{4}+\frac Kf}.
\]

For Poisson contacts, the stripped film exceeds \(x\) if the interval exceeds the time \(t(x)\) needed to reach \(x\). The mean of a positive quantity is the integral of its probability of exceeding \(x\), so

\[
\langle x\rangle=\int_0^\infty e^{-ft(x)}dx
=\int_0^\infty e^{-f(x^2+Ax)/K}dx .
\]

Let \(z=\tfrac A2\sqrt{f/K}\) and \(y=\sqrt{f/K}\,(x+A/2)\). The exponent is \(-y^2+z^2\), and

\[
\langle x\rangle=\sqrt{\frac Kf}\,e^{z^2}\int_z^\infty e^{-y^2}dy
=\frac{\sqrt\pi}{2}\sqrt{\frac Kf}\,e^{z^2}\operatorname{erfc}z .
\]

For small \(z\), both kinds of timing lose \(A/2\) of film to first order. In this limit the relative loss is larger for Poisson contacts, because their mean film is thinner. For large \(z\), \(e^{z^2}\operatorname{erfc}z\simeq1/(z\sqrt\pi)\), so \(\langle x\rangle\simeq K/(Af)\). The metal rate then saturates at \(K/(AV)\), independent of frequency and timing.

A rough initial speed of 50 nm/s gives \(A=40/50=0.80\) nm. Removal falls by 6.1% for regular and 6.8% for Poisson contacts, relative to the parabolic result for the same timing. The ratio of the two rates moves from 0.886 to 0.880.

A residual film \(r\) acts in the same way. If the gain is \(g\), then \((r+g)^2=r^2+KT\), or \(g^2+2rg=KT\), which is the previous law with \(A=2r\). One oxide layer, taken as half the cell edge (0.2135 nm), lowers the two rates by 3.3% and 3.7%.

Ion transport in a strong field acts the other way. For a singly charged ion with hop length \(b\) and a voltage \(U\) across the film, the field \(U/x\) lowers the forward barrier and raises the backward one by \(eUb/(2x)\). The difference of the two hopping rates gives

\[
\frac{dx}{dt}=\frac K{2s}\sinh\frac sx,\qquad s=\frac{eUb}{2k_BT_s},
\]

where \(T_s\) is the slurry temperature. For \(x\gg s\) this returns to \(K/(2x)\). Rough values \(U=0.30\) V, \(b=0.30\) nm and \(T_s=298\) K give \(s=1.75\) nm. Removal rises by 2.9% for regular and 3.9% for Poisson contacts.

The frequency exponent also shows the opposite tendencies of the two laws, and its shifts grow with frequency. For Poisson contacts, interface limitation gives a local exponent of 0.466 at 1 s⁻¹ and 0.255 at 100 s⁻¹; high-field transport gives 0.528 and 0.707. At 100 s⁻¹ the mean stripped films are only about 0.31 and 0.94 nm, roughly one and a half and four and a half oxide layers. The exponents there show the trend of the equations and are not predictions for a real film. The direction of the shift follows from the time per added thickness, \(w(x)=dt/dx\). If \(w/x\) rises with \(x\), as for the sinh law, then \(t(x)=\int_0^x w\,dx'<xw(x)/2\). Hence \(d\ln t/d\ln x=xw/t>2\), and \(x\) grows more slowly than \(\sqrt t\) in relative terms. For regular contacts \(R\propto f\,x(1/f)\), so its exponent exceeds one half. If \(w/x\) falls, as for \(w=(2x+A)/K\), the inequalities reverse. The computed Poisson exponents shift the same way.

## The model beside real copper polishing

Copper polishing rates are roughly a few hundred nm/min, and \(K\) and \(f\) were chosen to land there; the agreement is no evidence for the model. Nor is \(K=40\ \mathrm{nm^2/s}\) a measured value for copper. It would give an unpolished surface \(\sqrt{40\times60}\approx49\) nm of oxide in one minute, and a standing film \(K/(2d)\) of about 72 nm with the dissolution speed \(d\) used below. Films on copper in polishing slurries near room temperature are typically a few nanometres thick, and they often contain inhibitor or ligand complexes rather than Cu₂O alone. Parabolic growth is itself an assumption here: oxide films a few nanometres thick often grow logarithmically near room temperature. Take \(x=L\ln(1+t/\tau)\) with \(L=1\) nm and the same 6.32 nm of oxide after 1 s. At 1 s⁻¹ the exponent for regular contacts is then 0.84 instead of 0.5, and the ratio of Poisson to regular removal is 0.91 instead of 0.886. Both values depend on the choice of \(L\): with \(L=2\) nm and the same film after 1 s, they are 0.70 and 0.855. The square-root law therefore applies to copper only where the growth between contacts is close to parabolic. The value \(f=1\ \mathrm{s^{-1}}\) counts contacts hard enough to strip the film. It is far below the rate at which pad asperities touch a site, where intervals of milliseconds are a rough estimate. The lighter touches are assumed to leave growth undisturbed. If stripping occurred 100 times per second with the same \(K\), the parabolic film would be 0.63 nm thick, about three oxide layers, and a continuous growth law would be doubtful. Real contacts may also strip incompletely, and a single residual layer already costs the 3 to 4% found above.

Dissolution adds a little removal. If oxide dissolves at speed \(d\), put \(x=\sqrt{Kt}+y\) in \(dx/dt=K/(2x)-d\). To first order \(y'+y/(2t)=-d\), or \((\sqrt t\,y)'=-d\sqrt t\), so \(y=-\tfrac23dt\). The oxide formed is \(x+dt=\sqrt{Kt}+\tfrac13dt\), which adds \(d/3\) to the formation rate for either timing. A rough metal etch rate of 10 nm/min raises total metal loss by 1.5% for regular and 1.7% for Poisson contacts. Contact duration matters less if bare metal oxidises at a finite speed: a 50 µm contact sliding at 1 m/s covers a site for \(5\times10^{-5}\) s, which at \(f=1\ \mathrm{s^{-1}}\) is a fraction \(5\times10^{-5}\) of the time. At the initial speed of 50 nm/s used in the interface-limited law, only 0.0025 nm of oxide could form during the contact. The parabolic and high-field laws have no finite initial speed and so give no such bound. A single regrowth from bare metal within \(5\times10^{-5}\) s gives 0.045 nm for the parabolic law and 0.34 nm for the high-field law. The latter is about 6% of the stripped film, although a continuous law is doubtful at one or two oxide layers.

At \(f=1\ \mathrm{s^{-1}}\), frictional heating can be a larger correction than the interface limitation, high-field transport and dissolution sized above, depending on the warming and on the activation energy \(E\) of \(K\). If \(K\propto e^{-E/k_BT_s}\), where \(T_s\) now stands for the temperature of the polished surface, the rate varies as \(e^{-E/(2k_BT_s)}\). With a rough \(E=0.50\) eV, warming by 10 K from 298 K multiplies removal by 1.37, but warming by 2 K only by 1.07. The value of \(K\) must therefore belong to the temperature of the polished surface. If that temperature rises with contact frequency, \(K\) does too, and the measured exponent exceeds the one at fixed \(K\). The factor \(\sqrt\pi/2\) compares two timings at equal \(K\), so within the parabolic law a common change of temperature leaves it untouched. The remaining values are in the numerical output.

## Calculated quantities

```
parabolic constant K: 40.0 nm^2/s
stripping frequency f: 1.0 1/s
Cu cell edge (rough): 0.361 nm
Cu2O cell edge (rough): 0.427 nm
oxide/metal volume ratio V: 1.655
film stripped, periodic: 6.325 nm
mean film stripped, Poisson: 5.605 nm
metal per strip, periodic: 3.822 nm
mean metal per strip, Poisson: 3.387 nm
removal, periodic: 3.822 nm/s
removal, periodic: 229.3 nm/min
removal, Poisson: 3.387 nm/s
removal, Poisson: 203.2 nm/min
age-average removal: 203.2 nm/min
Poisson factor sqrt(pi)/2: 0.8862
integrated periodic rate, f=0.25 1/s: 114.7 nm/min
integrated periodic rate, f=1 1/s: 229.3 nm/min
integrated periodic rate, f=4 1/s: 458.6 nm/min
integrated periodic rate, f=16 1/s: 917.2 nm/min
interval factor, gamma shape 0.5: 0.7979
interval factor, gamma shape 4: 0.9693
simulated sites: 20000
simulated mean removal, 60 s: 201.6 nm
long-run rate times 60 s: 203.2 nm
half a mean strip: 1.69 nm
simulated site spread, 60 s: 13.9 nm
formula site spread, 60 s: 13.7 nm
spread f=1 1/s, 400 s: simulated 35.3, formula 35.4 nm
spread f=4 1/s, 100 s: simulated 17.9, formula 17.7 nm
initial oxide speed (rough): 50.0 nm/s
interface length A: 0.80 nm
residual oxide layer: 0.2135 nm
film voltage (rough): 0.30 V
ion hop length (rough): 0.30 nm
slurry temperature: 298 K
high-field length: 1.75 nm
field in periodic film: 0.47 MV/cm
static metal etch (rough): 10.0 nm/min
changes of removal: periodic, Poisson; then Poisson/periodic
interface: -6.1 %, -6.8 %; 0.880
residual layer: -3.3 %, -3.7 %; 0.883
high field: +2.9 %, +3.9 %; 0.894
dissolution: +1.5 %, +1.7 %; 0.888
Poisson exponent, interface: 0.466 at 1/s, 0.255 at 100/s
Poisson exponent, high field: 0.528 at 1/s, 0.707 at 100/s
parabolic film at 100/s, periodic: 0.63 nm
contact length (rough): 50 um
sliding speed (rough): 1.0 m/s
fraction of time in contact: 5.0e-05
activation energy of K (rough): 0.50 eV
frictional heating (rough): 10 K
removal factor from heating: 1.37
```
